What a −1/4 Conductivity Slope Says About Oxygen Vacancies

**Q:** I have equilibrated a reduced titanate with oxygen at fixed temperature and plotted ln σ against ln P, where σ is the conductivity and P the oxygen pressure. The carriers are electrons and the slope is −1/4. I conclude that the oxygen vacancies are singly ionized. Removing one oxygen atom leaves a vacancy of charge +1, one free electron and half an O₂ molecule. With n the electron density and V₁ the density of these vacancies, mass action gives

n V₁ = K₁ P^(−1/2).

Each vacancy has released one electron, so V₁ = n, and

n = K₁^(1/2) P^(−1/4).

A doubly ionized vacancy releases two electrons. Then n = 2V₂, n²V₂ = K₂ P^(−1/2), and n³ = 2K₂ P^(−1/2), so the slope is −1/6. The two exponents differ, and mine is −1/4.

**A:** Both calculations are right. Each uses two ingredients, though: a mass-action law, which does depend on the vacancy charge, and a charge balance, which depends on everything charged in the crystal. You took the vacancies and electrons to be alone. Does your crystal contain acceptors?

**Q:** Some, certainly. Aluminium or iron on titanium sites. But their number is fixed. How can something that does not respond to oxygen change an exponent?

**A:** By fixing something that would otherwise respond. Let N_A be the density of acceptors, each carrying charge −1 (it is written A in the numerical output). If N_A is much larger than n, the doubly ionized vacancies mainly balance acceptors:

2V₂ = N_A.

V₂ is now constant. Put it into the mass-action law:

n² (N_A/2) = K₂ P^(−1/2)

n = (2K₂/N_A)^(1/2) P^(−1/4).

In your case a square root appears because V₁ and n are equal and vary together. Here it appears because two electrons enter the reaction while the vacancy density stands still. The exponent is the same.

**Q:** Those are two idealized limits. A real crystal has both charge states, some holes and a finite acceptor content. Perhaps −1/4 over a wide range still favours my reading.

**A:** Then let us treat the mixture. I assume equilibrium with the gas, dilute defects, non-degenerate carriers, fully ionized acceptors and no cation defects. Neutral vacancies may be present, but they carry no charge and drop out of the balance.

Measure the Fermi level E_F from the conduction-band edge, so that n = Nc exp(E_F/kT), with Nc the effective density of states. Let N_O be the density of oxygen sites, and G₁ and G₂ the formation free energies of the two charged vacancies at 1 Torr with E_F = 0. P is the pressure in Torr. The removed atom joins the gas as half a molecule, whose chemical potential contains ½kT ln P, and the released electrons go to the Fermi level:

V₂ = N_O exp[−(G₂ + 2E_F + ½kT ln P)/kT]

V₁ = 2N_O exp[−(G₁ + E_F + ½kT ln P)/kT].

The factor 2 counts the spin states of the electron still held by the singly ionized vacancy. Multiplying V₂ by n² and V₁ by n cancels E_F and gives the two mass-action laws, with

K₂ = N_O Nc² exp(−G₂/kT), K₁ = 2N_O Nc exp(−G₁/kT).

With p the hole density, np is constant at fixed temperature, and neutrality reads

n + N_A = p + V₁ + 2V₂.

Now define the slope of the electron density, s = d ln n/d ln P. Taking logarithms of the three product laws and differentiating gives

d ln p/d ln P = −s

d ln V₁/d ln P = −1/2 − s

d ln V₂/d ln P = −1/2 − 2s.

Since dx = x d ln x, and N_A does not change, the derivative of the neutrality condition is

n s = −p s − V₁(1/2 + s) − 2V₂(1/2 + 2s).

Collect the terms in s on the left:

s (n + p + V₁ + 4V₂) = −(V₁ + 2V₂)/2

s = −(V₁ + 2V₂) / [2(n + p + V₁ + 4V₂)].

The 4 is the square of the vacancy charge: one factor 2 from its weight in the balance, the other from its response to the Fermi level.

**Q:** Setting V₂ = p = 0 and V₁ = n gives −n/(4n) = −1/4. Setting V₁ = p = 0 and n = 2V₂ gives −2V₂/(12V₂) = −1/6. So my cases are there. Which mixtures give −1/4?

**A:** Add 1/4 and use the common denominator 4(n + p + V₁ + 4V₂). The numerator is

(n + p + V₁ + 4V₂) − 2(V₁ + 2V₂) = n + p − V₁,

so that

s + 1/4 = (n + p − V₁) / [4(n + p + V₁ + 4V₂)].

Within this model the slope is −1/4 if and only if V₁ = n + p. It is close to −1/4 whenever the difference n + p − V₁ is small compared with the sum in the denominator. A large, acceptor-pinned V₂ achieves that with hardly any V₁ present. A slope near −1/4 establishes this inequality and no more.

**Q:** But if the majority vacancy changed from one charge to the other within my pressure range, I would surely see a bend.

**A:** Not necessarily. Define the ionization constant

Kd = K₂/K₁ = nV₂/V₁.

Suppose V₁ = n. Then V₂ = Kd at every pressure. With holes negligible, neutrality becomes n + N_A = n + 2Kd, which holds at every pressure if Kd = N_A/2. For that value the line has slope −1/4 throughout, while V₁/V₂ = 2n/N_A grows as the crystal is reduced.

To see what this takes, write d = G₂ − G₁ for the depth of the second ionization level below the conduction band. From the expressions for K₁ and K₂, Kd = (Nc/2) exp(−d/kT), so the condition is

d = kT ln(Nc/N_A).

Take round numbers at 1200 K: kT = 0.1034 eV, N_A = 10¹⁹ cm⁻³, and a band mass of four electron masses, which gives Nc = 1.606×10²¹ cm⁻³. Then d = 0.1034 × ln 160.6 = 0.525 eV. Solving the full charge balance with Fermi–Dirac statistics and G₂ = 4.2 eV gives:

P = 10⁻¹¹ Torr: slope −0.2500, V₁/V₂ = 0.027
P = 10⁻¹⁵ Torr: slope −0.2499, V₁/V₂ = 0.274
P = 10⁻¹⁹ Torr: slope −0.2495, V₁/V₂ = 2.738

The majority charge state changes and the line stays straight. This needs a tuned depth, and I do not claim that a real crystal survives the lowest pressure. It does show that a straight line is no proof of a single charge state.

**Q:** Give me an untuned case with numbers. I want to see whether the two readings could be confused in the laboratory.

**A:** Keep the same temperature, N_A, Nc and G₂, but make the second level shallow, d = 0.2 eV. With N_O = 5×10²² cm⁻³,

K₂ = 5×10²² × (1.606×10²¹)² × exp(−4.2/0.1034) = 2.96×10⁴⁷ cm⁻⁹ Torr^(1/2).

At P = 10⁻¹³ Torr the pinned law predicts

n = (2 × 2.96×10⁴⁷/10¹⁹)^(1/2) × (10⁻¹³)^(−1/4) = 4.33×10¹⁷ cm⁻³.

The full solution is 4.24×10¹⁷ cm⁻³, with V₂ = 5.20×10¹⁸ and V₁ = 1.9×10¹⁶ cm⁻³. It lies 2 % below the law because the vacancies must balance the electrons as well as the acceptors, which raises V₂ by 4 %, and n varies as V₂^(−1/2).

Now construct your crystal: no acceptors, and a second level 2.0 eV deep, so that vacancies stay singly ionized. Choose K₁ to give the same n at 10⁻¹³ Torr. Fitted from 10⁻¹⁵ to 10⁻¹¹ Torr, the slopes of n are −0.245 for the pinned crystal and −0.250 for yours.

**Q:** I measure conductivity, not n.

**A:** Then the vacancies contribute too. An ion of charge z and diffusivity D adds z²e²D/kT per unit density, so

σ = eμ(n + p) + (e²D/kT)(V₁ + 4V₂).

With μ = 0.2 cm²/Vs for both carriers and D = 10⁻⁵ cm²/s, all held constant, the conductivity slopes are −0.238 and −0.249. The ionic part of the pinned crystal hardly varies with pressure. Its share rises from 0.8 % at the reducing end to 6.7 % at the other, which flattens the line. Over the whole window the two conductivities differ by at most 8.3 % of yours. An uncertainty of 0.01 in the exponent would leave them hard to separate. This depends on the assumed mobility: with 0.08 cm²/Vs instead, the ionic share is larger, the pinned slope is −0.23, and the largest difference is 19 %.

**Q:** The activation energy should decide, then. The two reactions have different enthalpies.

**A:** In general they do, but you would have to know at least one beforehand. Write G = H − TS, with H and S constant, and define the activation energy of n at constant pressure as E = −d ln n/d(1/kT). In the pinned law n varies as K₂^(1/2), hence as Nc exp(−H₂/2kT). Since Nc varies as T^(3/2), it adds 3kT/2:

E = H₂/2 + 3kT/2 (pinned).

In your law n varies as K₁^(1/2), hence as Nc^(1/2) exp(−H₁/2kT):

E = H₁/2 + 3kT/4 (singly ionized).

Each is half an enthalpy plus a small thermal term. If H₂ in a pinned crystal and H₁ in a different, singly ionized material both happen to be 6.0 eV, the full solutions give 3.09 and 3.08 eV. The pinned formula alone gives 3.16 eV; the finite ratio n/N_A lowers it. So the activation energy alone does not decide. A known H₂ helps more, because within one crystal the two enthalpies are linked: if the depth d does not change with temperature, H₁ = H₂ − d, and your reading needs a deep second level. With H₂ = 6.0 eV and d = 1.2 eV, for example, H₁ is 4.8 eV and your formula gives 2.48 eV, well below the pinned value. A depth that varies strongly with temperature would weaken this test. A known H₂ also tests the acceptor-free doubly ionized case: there n varies as K₂^(1/3), so E = H₂/3 + kT, and the solution for nearly pure material is 2.11 eV. A measured conductivity also contains the temperature dependence of the mobility, which I have left out.

**Q:** So what would convince you that my vacancies are singly ionized?

**A:** Start with a chemical analysis and a Hall measurement at temperature, taken where electrons carry nearly all the current. If the crystal also contains donors, N_A here means acceptors minus donors. Your reading needs V₁ = n with V₂ much smaller than V₁. With holes negligible, V₁ = n turns neutrality into N_A = 2V₂, so N_A must be much smaller than n. Suppose I add 10¹⁹ cm⁻³ acceptors to your crystal. Then V₁ is close to N_A and

n = (K₁/N_A) P^(−1/2).

With K₁ = 5.69×10²⁸ cm⁻⁶ Torr^(1/2), this gives 1.80×10¹⁶ cm⁻³ at 10⁻¹³ Torr, a fall by a factor of 24, and the solved slope of n is −0.499. If analysis finds far more acceptors than electrons and n still follows −1/4, simple singly ionized compensation is excluded.

**Q:** Could I look for that −1/2 in the conductivity instead?

**A:** With care, because there is another trap. At 10⁻¹³ Torr the electrons of that doped crystal contribute 5.8×10⁻⁴ S/cm. The hole density follows from np = Nc² exp(−2.5/0.1034), for a gap of 2.5 eV, and is about 4.5×10¹⁵ cm⁻³. Holes therefore add 1.5×10⁻⁴ S/cm with slope +1/2, and 10¹⁹ cm⁻³ vacancies add 1.5×10⁻⁴ S/cm with slope near zero. The weighted slope of the total is

−0.5 × (5.8 − 1.5)/(5.8 + 1.5 + 1.5) ≈ −0.24.

So the total conductivity passes locally through a slope near −1/4 for a third reason. Two decades lower in pressure n is ten times larger, the other terms matter little, and the same estimate gives about −0.48. Curvature over the window exposes it. A Hall measurement needs care here, because holes oppose the electrons in the Hall voltage, while holes and ions both add to the conductivity. With equal mobilities and no Hall signal from the ions, reading the Hall coefficient as 1/(en) would give 5.6×10¹⁶ cm⁻³ at 10⁻¹³ Torr, three times the true n.

**Q:** And if I vary the doping of the pinned crystal?

**A:** Doubling N_A at fixed temperature and pressure should lower n by √2, to 0.707 of its value. The full solution gives 0.716, again because n is not wholly negligible beside N_A. In your singly ionized crystal n hardly depends on N_A as long as N_A is much smaller than n; at N_A = 0.1n it has fallen by about 5 %.

Purification is the opposite experiment. With N_A = 10¹⁶ cm⁻³ the doubly ionized crystal has a slope of −0.167 over the same window, your −1/6. One might hope to reach that regime by reducing the doped crystal harder. With V₁ and holes neglected, the crossover n = N_A requires 2V₂ = 2N_A, so V₂ = N_A, and mass action gives N_A³ = K₂ P^(−1/2), or

P = (K₂/N_A³)² = 9×10⁻²⁰ Torr.

Keeping V₁ moves this only from 8.8×10⁻²⁰ to 9.5×10⁻²⁰ Torr. That is four decades below the window, so only a slight bend appears within it.

**Q:** I could weigh the crystal. The pinned one holds 5.2×10¹⁸ vacancies per cm³ and mine 4.2×10¹⁷, a factor of twelve.

**A:** That factor applies to the absolute content. A balance usually records the change in weight as the pressure changes, and the large pinned background does not change. Suppose neutral vacancies, which would also change the weight, are too few to matter. For the pinned crystal, neutrality without holes then gives

V₁ + V₂ = (n + N_A + V₁)/2,

so the vacancy change is half the electron change, plus half the small change in V₁. For yours it equals the electron change. The computed ratios are 0.525 and 1.000. Weighing can separate the readings in principle, but on a factor of about two, and you must know the change in n. The signal is also small: over the whole window, at the mass density of SrTiO₃, the weight changes by about 3 parts per million for the pinned crystal and 6 for yours.

**Q:** Could a first-principles calculation settle it?

**A:** It can test your reading through the second ionization level. V₁ exceeds V₂ when n > Kd, that is, when

d > kT ln(Nc/2n).

For n = 4.24×10¹⁷ cm⁻³ this is 0.78 eV. A reliable computed depth of 0.2 eV at the temperature of the experiment would rule out a singly ionized majority here. The word reliable matters: the level must be referred to the band edge at 1200 K, and an error of a few tenths of an eV could reverse the verdict for a level near the threshold.

**Q:** How near is your example to a real material, and what have you neglected?

**A:** The values are round and chosen for the rough regime of reduced, acceptor-doped SrTiO₃; none is a computed property of it. The acceptor density is about 600 per million titanium sites. The window corresponds to about 10⁻¹⁸ to 10⁻¹⁴ bar. The assumption a working capacitor breaks most plainly is equilibrium with the gas. Near room temperature, oxygen exchange is normally too slow, the vacancy content is frozen in, and the equilibrium exponent does not apply; an exponent near zero is then expected on the time scale of use. These laws describe the hot anneal.

Within the anneal, ionic conduction is the largest effect on the slope among those I sized, moving it from −0.245 to −0.238. That shift depends on the electron density: with K₂ a hundred times smaller, n is ten times smaller and the ions alone bring the conductivity slope to −0.20. Holes are then no longer negligible and take it to −0.18. Electrostatic screening between defects, estimated with a permittivity of 70 and with the acceptors counted as mobile charge, raises n by 8.5 % but leaves its slope at −0.245. The screening length, 3.6 nm, is shorter than the mean acceptor spacing of 4.6 nm, so that theory is strained and the figure shows a size only. With an assumed binding energy of 0.3 eV, about 1 % of the acceptors pair with vacancies, and the slope changes by less than 0.001. If the acceptor level lies 1.0 eV above the valence band and the neutral acceptor is given a degeneracy factor of 4, at most 2.3 % of the acceptors are neutral within the window; a factor of 1 gives 0.6 %. Degeneracy is negligible, with n/Nc at most 8×10⁻⁴. I have not sized cation vacancies or grain boundaries, and either could matter in a ceramic.

**Q:** Then what may I write beside my line of slope −1/4?

**A:** Write that it is consistent with singly ionized vacancies if N_A is much smaller than n, and with doubly ionized vacancies pinned by acceptors if N_A is much larger. Then put the measured net acceptor density and the electron density next to it. The numerical output gives the remaining values for both crystals.

Computed results

```
Temperature 1200 K, kT 0.1034 eV, gap 2.5 eV
Band mass 4.0 m_e, band weight Nc 1.606e+21 cm^-3
Oxygen sites 5.0e+22, acceptors A 1.0e+19 cm^-3
V2 formation energy 4.2 eV, second level depth 0.2 eV
K2 2.960e+47 cm^-9 Torr^1/2
Pressure window 1e-15 to 1e-11, middle 1e-13 Torr
Mobility 0.2 cm2/Vs, vacancy diffusivity 1e-05 cm2/s
-- pinned V2 sample and singly ionized rival --
Pinned: n at window ends 1.291e+18, 1.359e+17 cm^-3
Pinned: n at middle 4.241e+17, limiting law 4.327e+17 cm^-3
Pinned: V1 1.901e+16, V2 5.202e+18 cm^-3 at middle
Rival: K1 5.687e+28 cm^-6 Torr^1/2, G1 3.679 eV
Rival: second level depth 2.0 eV, no acceptors
Rival: n 4.242e+17, V1 4.240e+17 cm^-3 at middle
Slope of n: pinned -0.2447, rival -0.2498
Slope of conductivity: pinned -0.2380, rival -0.2494
Pinned conductivity ends 4.171e-02, 4.689e-03 S/cm
Rival conductivity ends 4.299e-02, 4.329e-03 S/cm
Largest conductivity difference 8.3 %
Slope formula, largest error in 7 cases 2.7e-04
-- mixture with constant slope --
Second level depth 0.5252 eV
P 1e-11 Torr: slope -0.2500, V1/V2 0.027
P 1e-15 Torr: slope -0.2499, V1/V2 0.274
P 1e-19 Torr: slope -0.2495, V1/V2 2.738
-- tests that separate the readings --
Pinned, acceptors doubled: n ratio 0.7163
Rival plus 1e+19 cm^-3 acceptors: n 1.796e+16 cm^-3
  n falls by factor 23.6
  local slope of n -0.4987
V2 sample purified to A 1e+16 cm^-3: slope -0.1674
  n at middle 1.231e+18 cm^-3
Crossover n = A for V2 alone at 8.76e-20 Torr
Vacancies at middle: pinned 5.221e+18, rival 4.240e+17 cm^-3
Vacancy change: pinned 6.059e+17, rival 1.207e+18 cm^-3
Vacancy change / n change: pinned 0.525, rival 1.000
Depth needed for V1 > V2 at middle n: 0.780 eV
Reduction enthalpy set to 6.0 eV for each reaction
Activation energy: pinned 3.094, rival 3.077 eV
Activation energy: purified V2 2.112 eV
-- neglected effects, pinned sample --
Ionic share of conductivity 0.84 to 6.70 %
V1/V2 at lowest pressure 0.0111
Degeneracy n/Nc at lowest pressure 8.04e-04
Permittivity 70, Debye length 3.57 nm
Screening: n up 8.5 %, slope -0.2447
Binding 0.3 eV: paired acceptors 1.10 %, slope -0.2446
Acceptor level 1.0 eV: neutral share at most 2.32 %
```
